# Symmetry of the RPA response: stars, nonsymmorphic phases and little groups: test program

```python
"""Symmetry of the independent-particle response chi0 in a periodic crystal.

Result under test: for a space-group operation r -> S r + t and S q = q' + G0,
    chi[SG+G0, SG'+G0](q') = exp(-i S(G-G').t) chi[G, G'](q),
together with the time-reversal and reality relations, and the reduction of
the k sum by the operations that leave q fixed.
chi[G,G'](q) = (1/V) int int exp(-i(q+G)r) chi0(r,r') exp(i(q+G')r').
Model: Gaussian wells and barriers on a fourfold screw, t = (0, 0, c/4).
Mesh points are stored as integer numerators: k = p / mesh (reduced units).
Atomic units inside; eV and angstrom in the printout.
The symmetry relations hold to rounding in this small basis, but the gap, the
chi elements and the RPA energy are far from converged. A state cutoff of
90 eV moves the gap from 11.7 to 13.7 eV, the sample element by about 13% and
the energy from -0.95 to -0.82 eV; a chi cutoff of 25 eV (states at 45 eV)
moves the energy to -1.69 eV. The energy also leaves out the row and column
G = 0 at q = 0.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
A_ANG, C_ANG, WIDTH_ANG = 4.0, 6.0, 0.7
WELL_EV, BARRIER_EV = -70.0, 10.0
ECUT_EV, ECHI_EV = 45.0, 15.0
N_OCC = 4
MAG = 0.2                      # strength of the time-reversal-breaking term
mesh = np.array([4, 4, 3])
cell = np.array([A_ANG, A_ANG, C_ANG]) / BOHR
recip = 2 * np.pi / cell
volume = np.prod(cell)
width = WIDTH_ANG / BOHR
ROT = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
points = [np.array(p) for p in itertools.product(*[range(n) for n in mesh])]
NK = len(points)
box = np.array(list(itertools.product(range(-6, 7), repeat=3)))
OFF = 15                       # offset of the plane-wave lookup tables


def index(p):
    return int(np.ravel_multi_index(tuple(p % mesh), tuple(mesh)))


def plane_waves(p, cutoff_ev):
    kinetic = 0.5 * np.sum(((p / mesh + box) * recip) ** 2, axis=1)
    return box[kinetic < cutoff_ev / HARTREE]


sites = []
for start, height in (((0.3, 0.0, 0.0), WELL_EV),
                      ((0.4, 0.3, 0.1), BARRIER_EV)):
    for j in range(4):
        place = np.linalg.matrix_power(ROT, j) @ np.array(start)
        sites.append((place + np.array([0, 0, j / 4]), height / HARTREE))


def potential(m):
    """Fourier coefficients of the potential at integer vectors m."""
    g2 = np.sum((m * recip) ** 2, axis=-1)
    shape = (2 * np.pi * width**2) ** 1.5 / volume * np.exp(-g2 * width**2 / 2)
    return shape * sum(h * np.exp(-2j * np.pi * (m @ s)) for s, h in sites)


def solve_bands(mag=0.0, kick=None, strength=0.0):
    bands = []
    for p in points:
        g = plane_waves(p, ECUT_EV)
        kvec = (p / mesh + g) * recip
        diff = g[:, None, :] - g[None, :, :]
        v = potential(diff)
        kz = kvec[:, 2]
        h = v + np.diag(0.5 * np.sum(kvec**2, axis=1))
        h = h + mag * v * (kz[:, None] + kz[None, :]) / 2
        if kick is not None:
            h = h + strength * (np.all(diff == kick, axis=2).astype(float)
                                + np.all(diff == -kick, axis=2))
        energy, coef = np.linalg.eigh(h)
        table = np.full((2 * OFF + 1,) * 3, len(g))
        table[tuple((g + OFF).T)] = np.arange(len(g))
        padded = np.vstack([coef[:, :N_OCC], np.zeros((1, N_OCC))])
        bands.append((g, energy, coef, table, padded))
    return bands


def find(table, m):
    return table[m[..., 0] + OFF, m[..., 1] + OFF, m[..., 2] + OFF]


chi_sets = [plane_waves(p, ECHI_EV) for p in points]


def summands(bands, q, freqs):
    """A[k, frequency, G, G'], whose sum over k is chi(q, i freq)."""
    gs = chi_sets[index(q)]
    out = np.empty((NK, len(freqs), len(gs), len(gs)), complex)
    for ik, p in enumerate(points):
        wrap = (p + q) // mesh
        g1, e1, c1, table1, occ1 = bands[ik]
        g2, e2, c2, table2, occ2 = bands[index(p + q)]
        # occupied at k, empty at k+q
        rows = find(table1, g2[None] - wrap - gs[:, None])
        left = occ1[rows].conj().transpose(0, 2, 1).reshape(-1, len(g2))
        rho_a = (left @ c2[:, N_OCC:]).reshape(len(gs), -1)
        gap_a = (e1[:N_OCC, None] - e2[None, N_OCC:]).ravel()
        # empty at k, occupied at k+q
        rows = find(table2, g1[None] + wrap + gs[:, None])
        right = occ2[rows].transpose(0, 2, 1).reshape(-1, len(g1))
        rho_b = (right @ c1[:, N_OCC:].conj()).reshape(len(gs), -1)
        gap_b = (e1[None, N_OCC:] - e2[:N_OCC, None]).ravel()
        rho = np.hstack([rho_a, rho_b])
        rho_dag = rho.conj().T
        for iw, w in enumerate(freqs):
            factor = np.concatenate([1 / (1j * w + gap_a),
                                     -1 / (1j * w + gap_b)])
            out[ik, iw] = (rho * factor) @ rho_dag
    return 2 * out / (NK * volume)


def transfer(q, j, flip, phase_sign=1):
    """Image of q under +-S^j and the matrix D acting on the G index."""
    sign = -1 if flip else 1
    rot = sign * np.linalg.matrix_power(ROT, j)
    image = rot @ q
    target, wrap = image % mesh, image // mesh
    source_set, target_set = chi_sets[index(q)], chi_sets[index(target)]
    row = {tuple(g): i for i, g in enumerate(target_set)}
    d = np.zeros((len(target_set), len(source_set)), complex)
    for col, g in enumerate(source_set):
        turned = rot @ g
        phase = np.exp(-2j * np.pi * phase_sign * turned[2] * j / 4)
        d[row[tuple(turned + wrap)], col] = phase
    return target, d


# kind: (does q change sign, action on the matrix)
KINDS = {
    "space": (False, lambda m: m),
    "reversal": (True, lambda m: np.swapaxes(m, -1, -2)),
    "exchange": (True, lambda m: m.conj()),
    "both": (False, lambda m: np.swapaxes(m, -1, -2).conj()),
}


def move_k(p, q, j, kind):
    rot = np.linalg.matrix_power(ROT, j)
    return {"space": rot @ p, "reversal": -rot @ p,
            "exchange": rot @ (p + q), "both": -rot @ (p + q)}[kind]


def little_group(q, kinds):
    found = []
    for kind in kinds:
        for j in range(4):
            target, d = transfer(q, j, KINDS[kind][0])
            if index(target) == index(q):
                kmap = [index(move_k(p, q, j, kind)) for p in points]
                found.append((kind, d, np.array(kmap)))
    return found


def orbits(ops):
    left, result = set(range(NK)), []
    while left:
        first = min(left)
        orbit = {int(kmap[first]) for _, _, kmap in ops}
        result.append((first, len(orbit)))
        left -= orbit
    return result


def rebuild(a, ops):
    """chi from one k per orbit only."""
    total = 0
    for first, size in orbits(ops):
        for kind, d, _ in ops:
            total = total + size / len(ops) * (
                d @ KINDS[kind][1](a[first]) @ d.conj().T)
    return total


def rel(x, y):
    return np.max(np.abs(x - y)) / np.max(np.abs(y))


# ---------------------------------------------------------------- bands
bands = solve_bands()
top = max(b[1][N_OCC - 1] for b in bands) * HARTREE
bottom = min(b[1][N_OCC] for b in bands) * HARTREE
assert bottom - top > 0.1

# ------------------------------- chi code against a finite density response
zero = np.array([0, 0, 0])
kick = np.array([1, 0, 1])
gs0 = chi_sets[0]


def density(some_bands):
    total = np.zeros(len(gs0), complex)
    for g, _, coef, table, occ in some_bands:
        rows = find(table, g[None] + gs0[:, None])
        total += np.einsum("in,gin->g", coef[:, :N_OCC].conj(), occ[rows])
    return 2 * total / (NK * volume)


step = 1e-4
numeric = (density(solve_bands(kick=kick, strength=step))
           - density(solve_bands(kick=kick, strength=-step))) / (2 * step)
static = summands(bands, zero, [0.0])[:, 0].sum(axis=0)
col = {tuple(g): i for i, g in enumerate(gs0)}
formula = static[:, col[tuple(kick)]] + static[:, col[tuple(-kick)]]
err_density = rel(formula, numeric)
assert err_density < 1e-5

# --------------------------------------- every q, by its own full k sum
nodes, weights = np.polynomial.legendre.leggauss(8)
freqs = (1 + nodes) / (1 - nodes)
freq_weights = 2 * weights / (1 - nodes) ** 2
IW = 3
chi, little_all, little_space = [], [], []
err_summand = err_rebuild_space = err_rebuild_all = 0.0
err_naive = None
q_umklapp = np.array([2, 2, 1])
for q in points:
    a = summands(bands, q, freqs)
    full = a.sum(axis=0)
    chi.append(full)
    one = a[:, IW]
    ops_all = little_group(q, KINDS)
    ops_space = little_group(q, ["space"])
    little_all.append(ops_all)
    little_space.append(ops_space)
    for kind, d, kmap in ops_all:
        mapped = d @ KINDS[kind][1](one) @ d.conj().T
        err_summand = max(err_summand, rel(mapped, one[kmap]))
    err_rebuild_space = max(err_rebuild_space,
                            rel(rebuild(one, ops_space), full[IW]))
    err_rebuild_all = max(err_rebuild_all,
                          rel(rebuild(one, ops_all), full[IW]))
    if index(q) == index(q_umklapp):
        naive = sum(size * one[first] for first, size in orbits(ops_space))
        err_naive = rel(naive, full[IW])
assert err_summand < 1e-9
assert err_rebuild_space < 1e-9 and err_rebuild_all < 1e-9
assert err_naive > 1e-3

# ------------------------------------------------ maps between star members
err_map = {kind: 0.0 for kind in KINDS}
for iq, q in enumerate(points):
    for kind, (flip, action) in KINDS.items():
        for j in range(4):
            target, d = transfer(q, j, flip)
            mapped = d @ action(chi[iq]) @ d.conj().T
            err_map[kind] = max(err_map[kind], rel(mapped, chi[index(target)]))
assert max(err_map.values()) < 1e-9

q_demo = np.array([1, 0, 1])
wrong = {}
for phase_sign in (0, -1):
    target, d = transfer(q_demo, 1, False, phase_sign)
    wrong[phase_sign] = rel(d @ chi[index(q_demo)][IW] @ d.conj().T,
                            chi[index(target)][IW])
    assert wrong[phase_sign] > 1e-3


def element(q, g, gp):
    rows = {tuple(x): i for i, x in enumerate(chi_sets[index(q)])}
    return chi[index(q)][IW][rows[g], rows[gp]] / (HARTREE * BOHR**3)


before = element(q_demo, (0, 0, 0), (-1, 0, -1))
after = element(ROT @ q_demo, (0, 0, 0), (0, -1, -1))
ratio = after / before
assert abs(ratio + 1j) < 1e-6

# ----------------------------------------------- selection rule on the axis
q_axis = np.array([0, 0, 1])
axis_rows = [i for i, g in enumerate(chi_sets[index(q_axis)])
             if g[0] == 0 and g[1] == 0]
axis_l = [int(chi_sets[index(q_axis)][i][2]) for i in axis_rows]
block = chi[index(q_axis)][IW][np.ix_(axis_rows, axis_rows)]
forbidden = np.array([[(l - m) % 4 != 0 for m in axis_l] for l in axis_l])
leak = np.max(np.abs(block[forbidden])) / np.max(np.abs(block))
assert forbidden.any() and leak < 1e-9

# --------------------- a sphere in |G| is not closed when G is shifted
sphere = {tuple(g) for g in plane_waves(zero, ECHI_EV)}
shift = (ROT @ q_umklapp - q_umklapp) // mesh
outside = sum(tuple(ROT @ np.array(g) + shift) not in sphere for g in sphere)
assert outside > 0

# ------------------------------------------------------------ RPA energy


def energy_q(q, response, wts):
    g2 = np.sum(((q / mesh + chi_sets[index(q)]) * recip) ** 2, axis=1)
    root = np.zeros(len(g2))
    root[g2 > 1e-12] = np.sqrt(4 * np.pi / g2[g2 > 1e-12])
    total = 0.0
    for wt, m in zip(wts, response):
        lam = np.linalg.eigvalsh(root[:, None] * m * root[None, :])
        total += wt * np.sum(np.log(1 - lam) + lam)
    return total / (2 * np.pi) * HARTREE


def stars(flips):
    left, result = set(range(NK)), []
    while left:
        first = min(left)
        star = {index((-1 if f else 1)
                      * np.linalg.matrix_power(ROT, j) @ points[first])
                for f in flips for j in range(4)}
        result.append((first, len(star)))
        left -= star
    return result


e_full = sum(energy_q(q, chi[i], freq_weights)
             for i, q in enumerate(points)) / NK
stars_space, stars_all = stars([False]), stars([False, True])
e_space, e_all = [sum(n * energy_q(points[i], chi[i], freq_weights)
                      for i, n in group) / NK
                  for group in (stars_space, stars_all)]
assert abs(e_space - e_full) < 1e-9 * abs(e_full)
assert abs(e_all - e_full) < 1e-9 * abs(e_full)
assert len(stars_all) < len(stars_space)

x16, w16 = np.polynomial.legendre.leggauss(16)
fine = summands(bands, q_demo, (1 + x16) / (1 - x16)).sum(axis=0)
e8 = energy_q(q_demo, chi[index(q_demo)], freq_weights)
e16 = energy_q(q_demo, fine, 2 * w16 / (1 - x16) ** 2)
assert abs(e8 - e16) < 1e-2 * abs(e16)

pairs = sum(len(orbits(little_all[i])) for i, _ in stars_all)
pairs_space = sum(len(orbits(little_space[i])) for i, _ in stars_space)

# ------------------------------------------- time reversal broken on purpose
bands_mag = solve_bands(mag=MAG)
assert min(b[1][N_OCC] - b[1][N_OCC - 1] for b in bands_mag) > 1e-3
w_demo = freqs[IW]


def chi_mag(q):
    return summands(bands_mag, q % mesh, [w_demo, -w_demo]).sum(axis=0)


m_q, m_minus, m_rot = [chi_mag(x) for x in (q_demo, -q_demo, ROT @ q_demo)]
_, d_rot = transfer(q_demo, 1, False)
_, d_minus = transfer(q_demo, 0, True)
mag_space = rel(d_rot @ m_q[0] @ d_rot.conj().T, m_rot[0])
mag_real = rel(d_minus @ m_q[0].conj() @ d_minus.conj().T, m_minus[0])
mag_reversal = rel(d_minus @ m_q[0].T @ d_minus.conj().T, m_minus[0])
mag_hermitian = rel(m_q[0].conj().T, m_q[0])
mag_freq = rel(m_q[0].conj().T, m_q[1])
assert max(mag_space, mag_real, mag_freq) < 1e-9
assert min(mag_reversal, mag_hermitian) > 1e-5

# ---------------------------------------------------------------- printout
print(f"cell a, c: {A_ANG:.1f}, {C_ANG:.1f} angstrom")
print(f"Gaussian width: {WIDTH_ANG:.1f} angstrom")
print(f"well, barrier heights: {WELL_EV:.0f}, {BARRIER_EV:.0f} eV")
print(f"cutoffs for states, chi: {ECUT_EV:.0f}, {ECHI_EV:.0f} eV")
print(f"k mesh: {mesh.tolist()}, {NK} points; filled bands: {N_OCC}")
print(f"plane waves at Gamma: {len(bands[0][0])}; in chi: {len(gs0)}")
print(f"gap on the mesh: {bottom - top:.3f} eV")
print(f"chi vs density response, rel. error: {err_density:.1e}")
print(f"frequency of the samples: {w_demo * HARTREE:.3f} eV")
print("Sample q=(1/4,0,1/3), G=0, G'=(-1,0,-1), in 1e-6/(eV angstrom^3):")
print(f"  chi(q)  = {before.real*1e6:.4f} {before.imag*1e6:+.4f} i")
print("Rotated q=(0,1/4,1/3), G=0, G'=(0,-1,-1), same unit:")
print(f"  chi(Sq) = {after.real*1e6:.4f} {after.imag*1e6:+.4f} i")
print(f"  ratio   = {ratio.real:.6f} {ratio.imag:+.6f} i")
print("Largest relative error of the maps over all q:")
for kind, err in err_map.items():
    print(f"  {kind}: {err:.1e}")
print(f"rel. error with phase left out: {wrong[0]:.3f}")
print(f"rel. error with phase sign reversed: {wrong[-1]:.3f}")
print(f"k-summand maps, largest rel. error: {err_summand:.1e}")
print(f"reduced k sum, space group only: {err_rebuild_space:.1e}")
print(f"reduced k sum, extended group: {err_rebuild_all:.1e}")
print(f"A at first k of orbit times orbit size, q=(1/2,1/2,1/3): {err_naive:.3f}")
print("q: order and irreducible k (space group | extended group)")
for q in ([0, 0, 0], [0, 0, 1], [2, 2, 1], [2, 0, 0], [1, 0, 0], [1, 0, 1]):
    i = index(np.array(q))
    name = ",".join(f"{n}/{m}" for n, m in zip(q, mesh))
    s, t = little_space[i], little_all[i]
    print(f"  ({name}): {len(s)}, {len(orbits(s))} | "
          f"{len(t)}, {len(orbits(t))}")
print(f"umklapp vector at (1/2,1/2,1/3): {shift.tolist()}")
print(f"G sphere: {outside} of {len(sphere)} vectors leave the set")
print(f"screw axis l values: {axis_l}; forbidden/allowed: {leak:.1e}")
print(f"q points: {NK}; stars: {len(stars_space)}; "
      f"with q -> -q: {len(stars_all)}")
print(f"(k,q) pairs: {NK**2}; space group: {pairs_space}; "
      f"extended: {pairs}")
print(f"RPA energy per cell, all q: {e_full:.8f} eV")
print(f"RPA energy per cell, stars: {e_space:.8f} eV")
print(f"RPA energy per cell, stars with q -> -q: {e_all:.8f} eV")
print(f"one q, 8 and 16 frequencies: {e8:.6f}, {e16:.6f} eV")
print(f"Time reversal broken (strength {MAG} a.u.), relative errors:")
print(f"  space-group map: {mag_space:.1e}")
print(f"  reality relation: {mag_real:.1e}")
print(f"  transpose relation: {mag_reversal:.2e}")
print(f"  Hermiticity at i omega: {mag_hermitian:.2e}")
print(f"  adjoint equals chi(-i omega): {mag_freq:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
cell a, c: 4.0, 6.0 angstrom
Gaussian width: 0.7 angstrom
well, barrier heights: -70, 10 eV
cutoffs for states, chi: 45, 15 eV
k mesh: [4, 4, 3], 48 points; filled bands: 4
plane waves at Gamma: 59; in chi: 15
gap on the mesh: 11.660 eV
chi vs density response, rel. error: 3.0e-08
frequency of the samples: 18.776 eV
Sample q=(1/4,0,1/3), G=0, G'=(-1,0,-1), in 1e-6/(eV angstrom^3):
  chi(q)  = -5.9699 -246.8568 i
Rotated q=(0,1/4,1/3), G=0, G'=(0,-1,-1), same unit:
  chi(Sq) = -246.8568 +5.9699 i
  ratio   = -0.000000 -1.000000 i
Largest relative error of the maps over all q:
  space: 1.2e-15
  reversal: 1.2e-15
  exchange: 1.2e-15
  both: 1.2e-15
rel. error with phase left out: 0.478
rel. error with phase sign reversed: 0.513
k-summand maps, largest rel. error: 2.2e-15
reduced k sum, space group only: 9.7e-16
reduced k sum, extended group: 1.3e-15
A at first k of orbit times orbit size, q=(1/2,1/2,1/3): 0.011
q: order and irreducible k (space group | extended group)
  (0/4,0/4,0/3): 4, 18 | 16, 12
  (0/4,0/4,1/3): 4, 18 | 8, 12
  (2/4,2/4,1/3): 4, 18 | 8, 10
  (2/4,0/4,0/3): 2, 30 | 8, 12
  (1/4,0/4,0/3): 1, 48 | 4, 16
  (1/4,0/4,1/3): 1, 48 | 2, 24
umklapp vector at (1/2,1/2,1/3): [-1, 0, 0]
G sphere: 9 of 15 vectors leave the set
screw axis l values: [-2, -1, 0, 1]; forbidden/allowed: 8.6e-17
q points: 48; stars: 18; with q -> -q: 12
(k,q) pairs: 2304; space group: 630; extended: 190
RPA energy per cell, all q: -0.95121226 eV
RPA energy per cell, stars: -0.95121226 eV
RPA energy per cell, stars with q -> -q: -0.95121226 eV
one q, 8 and 16 frequencies: -0.846470, -0.846472 eV
Time reversal broken (strength 0.2 a.u.), relative errors:
  space-group map: 2.4e-16
  reality relation: 3.6e-16
  transpose relation: 2.69e-01
  Hermiticity at i omega: 2.69e-01
  adjoint equals chi(-i omega): 3.6e-16
ALL CHECKS PASSED
```
